Why [100] is not normal to (100) in beta-Ga2O3

**Q:** I have a beta-Ga2O3 wafer with a (100) surface and a drift layer on it. The field in my vertical device points straight through the layer, so it points along [100], and I have been looking up material properties for [100]. The indices are the same, so the direction must be normal to the plane.

**A:** Let us test that from what the two symbols mean. The direction [uvw] is that of the vector

r = u a + v b + w c,

where a, b, c are the cell vectors. The plane (hkl) cuts the three axes at a/h, b/k and c/l, and a zero index means that the plane is parallel to that axis. Which cell vectors lie in (100)?

**Q:** It cuts the a axis at a and is parallel to the other two. So b and c lie in it.

**A:** Then its normal has to be perpendicular to both b and c. Beta-Ga2O3 is monoclinic. In its usual C-centred cell, b is perpendicular to a and to c, but a and c enclose an angle β of roughly 103.8°. Writing a, b, c also for the lengths, we have

a·b = 0,
a·c = ac cosβ.

The second product is not zero. The vector a is therefore not perpendicular to a line that lies in the plane, and [100] cannot be the normal.

**Q:** Yet for silicon I use the same indices for both, and it works. Why does it work there?

**A:** We need the general angle between a direction and a plane normal to see that. Collect the dot products of the cell vectors in a matrix, the metric. For a monoclinic cell its rows are

G = (a², 0, ac cosβ), (0, b², 0), (ac cosβ, 0, c²).

With u = (u, v, w) as a column, the squared length of r is uᵀGu, since multiplying out r·r gives each product of two indices times the dot product of their cell vectors.

For the plane, a point with coordinates x, y, z along the cell vectors lies on (hkl) if

hx + ky + lz = 1.

You can check the intercepts: on the a axis y = z = 0, so x = 1/h. Now define a vector g by three conditions,

g·a = h, g·b = k, g·c = l.

For any point of the plane, g·(xa + yb + zc) = hx + ky + lz = 1. Two points of the plane thus have the same product with g, so g is perpendicular to their difference. It is normal to the plane.

**Q:** I also need its length if I want an angle.

**A:** Expand it in the cell vectors, g = p₁a + p₂b + p₃c. Taking the dot product with a, b and c in turn gives the three defining conditions as one matrix equation, where h = (h, k, l) is a column:

Gp = h, so p = G⁻¹h.

The squared length follows from the same conditions:

g·g = p₁(g·a) + p₂(g·b) + p₃(g·c) = hᵀp = hᵀG⁻¹h.

Finally, g·r = u(g·a) + v(g·b) + w(g·c) = hu + kv + lw. Dividing by the two lengths gives

cosθ = (hu + kv + lw) / √[(uᵀGu)(hᵀG⁻¹h)].

This holds for any cell, not just a monoclinic one.

**Q:** Then put in [100] and (100).

**A:** The numerator is 1, and uᵀGu = a². We need the first diagonal element of G⁻¹. The b axis is decoupled from the others, so it is enough to invert the 2 × 2 block for a and c. Its determinant is

a²c² − a²c² cos²β = a²c² sin²β,

and the inverse of a 2 × 2 matrix has the opposite diagonal element over the determinant:

(G⁻¹)₁₁ = c² / (a²c² sin²β) = 1 / (a² sin²β).

Therefore

cosθ = 1 / √[a² / (a² sin²β)] = sinβ.

The root is positive because β lies between 0 and 180°. Since sinβ = cos(β − 90°), and θ is counted as positive,

θ = |β − 90°|.

For β = 103.8° this is 13.8°. The lengths a, b and c have dropped out.

**Q:** To which side does the normal lean?

**A:** Turn from a toward c. You reach c after 103.8°. The normal is perpendicular to c and has a positive product with a, so it comes 90° before c, that is, 13.8° after a. It lies between a and c.

**Q:** Is [001] any better as a normal to (001)?

**A:** No. Exchanging the roles of a and c gives (G⁻¹)₃₃ = 1/(c² sin²β) and uᵀGu = c², so the angle is again 13.8°. The b axis is different: (G⁻¹)₂₂ = 1/b² and uᵀGu = b², so cosθ = 1. The direction [010] is normal to (010).

**Q:** Now back to silicon. What makes the equal indices work there?

**A:** The normal has coordinates G⁻¹h along the cell vectors, while the direction with the same indices has coordinates h. The two are parallel if and only if

G⁻¹h = λh, which is the same as Gh = h/λ.

So (h, k, l) must be an eigenvector of the metric. In a cubic cell G is a² times the unit matrix, every triple is an eigenvector, and the rule holds for all indices. In the monoclinic cell,

G(1, 0, 0)ᵀ = (a², 0, ac cosβ)ᵀ,

which is a multiple of (1, 0, 0)ᵀ only if cosβ = 0.

**Q:** So right angles between the axes would save the rule?

**A:** They would save it for [100], [010] and [001], but not for all indices. Take β = 90° with a ≠ b, and compare [110] with (110). Then uᵀGu = a² + b² and hᵀG⁻¹h = 1/a² + 1/b² = (a² + b²)/(a²b²), so

cosθ = 2 / √[(a² + b²)² / (a²b²)] = 2ab / (a² + b²).

This equals 1 only if (a − b)² = 0. The general rule needs equal lengths as well as right angles.

For beta-Ga2O3 let us take the rough cell lengths a = 1.220 nm, b = 0.304 nm and c = 0.580 nm. Going through all nonzero triples with indices from −4 to 4, one finds eight whose direction lies within 0.1° of the normal of their own plane. All eight are of the form 0k0. Only these are aligned by symmetry. The metric has two more eigenvectors in the a–c plane, and larger indices can come close to them by accident: (−7, 0, 1) lies within 0.06°.

**Q:** If [100] is not the normal to my wafer, which direction is?

**A:** Its coordinates are the first column of G⁻¹. The off-diagonal element of the inverse block is minus the off-diagonal element of G over the determinant:

p₁ = 1 / (a² sin²β),
p₃ = −ac cosβ / (a²c² sin²β) = −cosβ / (ac sin²β).

Their ratio is

p₃/p₁ = −a cosβ/c = 1.220 × 0.2385 / 0.580 ≈ 0.502.

That is close to 1/2, so the normal is close to 2a + c, the direction [201].

**Q:** Close, or equal by symmetry?

**A:** Close, by the numerical values of the cell. To find the remaining tilt η, split 2a + c into a part along c, which lies in the plane, and a part along the normal. The part along c is 2a cosβ + c. The part along the normal is 2a sinβ, because c contributes nothing there. Hence

tanη = (c + 2a cosβ) / (2a sinβ).

The two terms in the numerator nearly cancel. The size of the tilt is 0.05° at β = 103.8°. It is also 0.05° at 103.7°, but 0.15° at 103.9°. The equal values at the first two angles arise because the numerator changes sign between them. With cell values as rough as these, one can say that [201] is normal to (100) to within a few tenths of a degree, and no more.

**Q:** Does the slant also change the spacing of the planes? I would have taken a for (100).

**A:** It does. A lattice point with coordinate x along a has height x a sinβ above the (100) plane through the origin, since b and c add no height. A step of one in x thus gives

a sinβ = 1.220 nm × 0.9711 ≈ 1.185 nm,

and a itself is larger than this by 3.0 %. There is a second point to watch. The C-centring puts extra lattice points at half a plus half b, so x also takes half-integer values. Neighbouring lattice planes are therefore a sinβ/2 ≈ 0.592 nm apart.

**Q:** Fine, but 13.8° sounds harmless in a device. My drift layer is 10 µm thick. What would I notice?

**A:** Start with the geometry. Follow a straight line along [100] from the top face to the bottom face. A length s of it descends by s sinβ and moves sideways by s|cosβ|. Setting the descent equal to the thickness t gives

s = t/sinβ = 10 µm / 0.9711 ≈ 10.30 µm,
sideways displacement = t|cosβ|/sinβ = 10 µm × 0.2385 / 0.9711 ≈ 2.46 µm.

The path is longer by 3 %, but the exit point is off by a quarter of the thickness. The first effect is small because it is of second order in the misalignment, while the displacement is of first order.

**Q:** So my current comes out 2.46 µm to the side?

**A:** No. That number belongs to a line drawn along a lattice direction. In a wide, uniform layer between two flat contacts the field is along the surface normal. The current density is the conductivity tensor applied to that field. If the conductivity is isotropic, the current follows the normal too; if it is not, the tensor sets the slant. In neither case is the current bound to [100].

**Q:** Then where does my habit of looking up values for [100] hurt?

**A:** In any property that depends on direction. Take heat flow through a layer much wider than it is thick, with each face at a uniform temperature. Away from the side walls the temperature then varies only along the unit normal n, and the heat crossing the layer is set by n·Kn, where K is the thermal conductivity tensor. You would have used the value for the unit vector along a, which is in general another number.

**Q:** How different can the two be?

**A:** The twofold symmetry about b makes b one principal axis of K. The other two lie in the a–c plane, but symmetry does not fix their orientation there. Call their values κ₁ and κ₂. For a line at angle x from the first of them,

κ(x) = κ₁ cos²x + κ₂ sin²x = (κ₁ + κ₂)/2 + [(κ₁ − κ₂)/2] cos2x.

Compare it with a line turned further by δ, and use cosA − cosB = 2 sin[(A + B)/2] sin[(B − A)/2]:

κ(x) − κ(x + δ) = [(κ₁ − κ₂)/2] [cos2x − cos(2x + 2δ)]
= (κ₁ − κ₂) sin(2x + δ) sinδ.

The first sine is at most 1 in size. With δ = |β − 90°| we have sinδ = |cosβ|, so

|κ(x) − κ(x + δ)| ≤ |κ₁ − κ₂| |cosβ|.

For round values of 10 and 15 W/(m K) the bound is 5 × 0.2385 ≈ 1.2 W/(m K), or 9.5 % of their mean. This is a largest possible difference, not a prediction. If a principal axis happens to bisect the angle between [100] and the normal, the two values agree. The bound assumes that the tabulated number is κ(x) for the line along a, as found across a thin plate cut perpendicular to a. A long bar cut along a, with insulated sides, forces the heat flow rather than the gradient along a and gives 1/(â·K⁻¹â), with â the unit vector along a. For the same round values that number can differ from n·Kn by up to about 1.7 W/(m K).

**Q:** You have assumed a perfect cut. My supplier quotes a miscut.

**A:** Then the surface is no longer quite (100), and the angle that counts is the one between [100] and the actual surface normal. Take a miscut m = 6°, a rough value for (100) wafers prepared for step-flow growth. If the surface normal is turned within the a–c plane, the angles add or subtract:

13.8° − 6° = 7.8° if it turns toward a,
13.8° + 6° = 19.8° if it turns away from a.

If it is turned toward b instead, the new normal is n cos m plus sin m times the unit vector along b. The vector a has no component along b, so

cosθ′ = sinβ cos m,

which gives 15.0°. The direction of the miscut matters as much as its size.

**Q:** And heating? The crystal expands differently in different directions, so β must move.

**A:** It does, by little. Let the principal strains in the a–c plane be ε₁ and ε₂. A line at angle φ from the first principal axis has the slope tanφ, and the strain multiplies this slope by (1 + ε₂)/(1 + ε₁) ≈ 1 − Δε, with Δε = ε₁ − ε₂. A small turn δφ changes the slope by δφ/cos²φ. Equating the two changes,

δφ = −Δε sinφ cosφ = −(Δε/2) sin2φ.

Let a lie at φ and c at φ + β. The change of β is the difference of their turns:

δβ = −(Δε/2) [sin(2φ + 2β) − sin2φ] = −Δε cos(2φ + β) sinβ.

Its size is at most |Δε| sinβ. For rough principal expansions of 2 × 10⁻⁶ and 7 × 10⁻⁶ per K, held constant over a rise of 300 K, |Δε| = 1.5 × 10⁻³. The bound is then 1.5 × 10⁻³ × 0.9711 rad, or about 0.08°. Any change of β passes in full into the misalignment, so an error of 0.1° in the value of β would matter slightly more than this heating.

**Q:** How close is all this to a real device?

**A:** The cell values are rough values for beta-Ga2O3, and a drift layer of 10 µm is an ordinary thickness for a vertical high-voltage device. The two conductivities are of the size found near room temperature. They fall as the crystal heats up, so the 1.2 W/(m K) should not be carried over to a hot device. Of the two departures estimated above, the miscut can change the angle far more than the heating: depending on its direction, a 6° miscut gives anything from 7.8° to 19.8°, and for some directions it leaves the 13.8° unchanged. Heating by 300 K, with the expansions assumed above, moves the angle by less than 0.1°. Many vertical devices are built on (001) wafers instead. There the same 13.8° stands between [001] and the surface normal, again for an exact cut.

**Q:** So for my wafer I should take the tensor, find the surface normal in the same axes, and evaluate the property along that normal.

**A:** Yes, for the linear conductivities, electrical or thermal, with the field or temperature gradient along the normal, as in your wide layer. Use the conductivity tensor, not its inverse: the resistivity evaluated along n is not 1/(n·σn), and for principal values in the ratio 1.5 it can exceed it by 4 %. High-field quantities such as ionisation coefficients or the breakdown field are not second-rank tensors and need values for the actual direction, and heat spreading sideways into a thick substrate needs the full tensor. And when a table gives a value for [100], the symbol means the a axis, which in an exactly cut wafer is 13.8° away from the normal. Check how the sample was oriented, though, since a value measured along the normal of (100) may carry the same label by mistake. The numerical output lists the values used here.

Computed results

```
cell length a (rough input): 1.220 nm
cell length b (rough input): 0.304 nm
cell length c (rough input): 0.580 nm
cell angle beta (rough input): 103.8 deg
sin(beta): 0.9711
cos(beta): -0.2385
metric element a.a: 1.4884 nm^2
metric element b.b: 0.0924 nm^2
metric element c.c: 0.3364 nm^2
metric element a.c: -0.1688 nm^2
inverse metric element 11: 0.7124 nm^-2
angle [100] to normal of (100): 13.80 deg
angle [001] to normal of (001): 13.80 deg
angle [010] to normal of (010): 0.00 deg
turn from a toward c to reach the normal: 13.80 deg
aligned triples, indices up to 4 (all 0k0): 8
ratio w/u of the direction normal to (100): 0.5017
[201] to normal of (100), beta 103.7 deg: 0.05 deg
[201] to normal of (100), beta 103.8 deg: 0.05 deg
[201] to normal of (100), beta 103.9 deg: 0.15 deg
index spacing of (100): 1.1848 nm
gap of neighbouring lattice planes: 0.5924 nm
excess of a over index spacing: 2.97 %
layer thickness (input): 10.0 um
path along [100] through layer: 10.30 um
sideways displacement at exit: 2.46 um
principal conductivity 1 (input): 10.0 W/(m K)
principal conductivity 2 (input): 15.0 W/(m K)
largest conductivity error: 1.19 W/(m K)
same, relative to mean: 9.5 %
wafer miscut (rough input): 6.0 deg
[100] to surface normal, miscut toward a: 7.80 deg
[100] to surface normal, miscut away from a: 19.80 deg
[100] to surface normal, miscut toward b: 15.02 deg
principal expansion 1 (rough input): 2.0e-06 1/K
principal expansion 2 (rough input): 7.0e-06 1/K
heating (input): 300 K
largest change of beta on heating: 0.083 deg
first-order bound on that change: 0.083 deg
```
